# A failing check and its repair

Subject: Finite elements (Real-space and numerical-orbital methods).

```python
# Free electron, H = -(1/2) d2/dx2, on a uniform periodic mesh (Hartree units).
# Result under test, with theta = k*h, C = cos(theta), lam = 2*E*h^2:
#   quadratic C0 elements: two branches
#     lam = [52 + 8C -/+ 4 sqrt(124 + 112C - 11C^2)] / (3 - C),
#     separated by a spurious gap 10 < lam < 12 at theta = pi;
#   quadratic C1 splines: one branch
#     lam = 20 (1 - C)(2 + C) / (16 + 13C + C^2).
# h: element length, n_el: number of elements on the ring.
import numpy as np
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
h, n_el = 0.5, 40
pi = np.pi
spline = BSpline.basis_element([0, 1, 2, 3])
spline_slope = spline.derivative()


def c0_shapes(s):
    values = np.array([(1 - s) * (1 - 2 * s), 4 * s * (1 - s), s * (2 * s - 1)])
    slopes = np.array([4 * s - 3, 4 - 8 * s, 4 * s - 1])
    return values, slopes


def c1_shapes(s):
    values = np.array([spline(s + 2), spline(s + 1), spline(s)])
    slopes = np.array([spline_slope(s + 2), spline_slope(s + 1), spline_slope(s)])
    return values, slopes


def element_matrices(shapes, length):
    """Kinetic energy and overlap of one element by Gauss quadrature."""
    x, w = np.polynomial.legendre.leggauss(4)
    values, slopes = shapes((x + 1) / 2)
    w = w / 2
    return (slopes * w) @ slopes.T / (2 * length), (values * w) @ values.T * length


def ring(shapes, length, n, per_element):
    """Assemble the periodic matrices of n elements."""
    t, m = element_matrices(shapes, length)
    size = per_element * n
    H, S = np.zeros((size, size)), np.zeros((size, size))
    for e in range(n):
        idx = (per_element * e + np.arange(3)) % size
        H[np.ix_(idx, idx)] += t
        S[np.ix_(idx, idx)] += m
    return H, S


def bloch(shapes, theta):
    """Eigenvalues lam and vectors in one Bloch sector, element length 1."""
    t, m = element_matrices(shapes, 1.0)
    z = np.exp(1j * theta)
    if shapes is c0_shapes:
        Q = np.array([[1, 0], [0, 1], [z, 0]])
    else:
        Q = np.array([[1], [z], [z * z]])
    lam, vec = eigh(2 * Q.conj().T @ t @ Q, Q.conj().T @ m @ Q)
    return lam, vec


def lam_c0(theta, sign):
    C = np.cos(theta)
    root = np.sqrt(124 + 112 * C - 11 * C**2)
    return (52 + 8 * C + sign * 4 * root) / (3 - C)


def lam_c1(theta):
    C = np.cos(theta)
    return 20 * (1 - C) * (2 + C) / (16 + 13 * C + C**2)


def cos_from_lam(lam):
    return (3 * lam**2 - 104 * lam + 240) / (lam**2 + 16 * lam + 240)


# Ring spectra against the dispersion laws
phases = 2 * pi * np.arange(n_el) / n_el
H0, S0 = ring(c0_shapes, h, n_el, 2)
H1, S1 = ring(c1_shapes, h, n_el, 1)
H2, S2 = ring(c1_shapes, h / 2, 2 * n_el, 1)
E0, E1, E2 = (eigh(a, b, eigvals_only=True) for a, b in ((H0, S0), (H1, S1), (H2, S2)))
law0 = np.sort(np.r_[lam_c0(phases, -1), lam_c0(phases, 1)]) / (2 * h**2)
law1 = np.sort(lam_c1(phases)) / (2 * h**2)
fine_phases = pi * np.arange(2 * n_el) / n_el
law2 = np.sort(4 * lam_c1(fine_phases / 2)) / (2 * h**2)
assert np.allclose(E0, law0, atol=1e-9)
assert np.allclose(E1, law1, atol=1e-9)
assert np.allclose(E2, law2, atol=1e-9)

# Monotonic branches, band edges, and Ritz ordering, from Bloch matrices
grid = np.linspace(0, pi, 201)
two = np.array([bloch(c0_shapes, th)[0] for th in grid])
one = np.array([bloch(c1_shapes, th)[0] for th in grid])
assert two.shape[1] == 2 and one.shape[1] == 1
assert np.all(np.diff(two[:, 0]) > 0) and np.all(np.diff(two[:, 1]) < 0)
assert np.all(np.diff(one[:, 0]) > 0)
assert np.allclose([two[0, 0], two[-1, 0], two[-1, 1], two[0, 1]], [0, 10, 12, 60])
assert np.isclose(one[-1, 0], 10)
assert np.all(one[:, 0] >= two[:, 0] - 1e-10)
assert np.all(two[:, 0] >= grid**2 - 1e-10)
assert np.all(two[:, 1] >= (2 * pi - grid) ** 2 - 1e-10)

# Edge modes: lower one has continuous slope, upper one vanishes at midpoints
edge_lam, edge_vec = bloch(c0_shapes, pi)
slope_left, slope_right = c0_shapes(0.0)[1], c0_shapes(1.0)[1]
jumps = []
for col in range(2):
    a, b = edge_vec[:, col]
    local = np.array([a, b, -a])
    jumps.append(abs(-(slope_left @ local) - slope_right @ local))
assert jumps[0] < 1e-10 and jumps[1] > 1
assert abs(edge_vec[0, 0]) < 1e-10 and abs(edge_vec[1, 1]) < 1e-10

# Curvatures at the zone boundary
d = 0.005
near = bloch(c0_shapes, pi - d)[0]
curv = (near - edge_lam) / d**2
assert np.allclose(curv, [-125 / 4, 36], rtol=5e-3)  # finite-difference error

# Splines are a subspace of the C0 space: nodal values reproduce their matrices
P = np.zeros((2 * n_el, n_el))
for node in range(2 * n_el):
    for i in range(n_el):
        arg = (node / 2 - i) % n_el
        P[node, i] = spline(arg) if arg < 3 else 0.0
assert np.allclose(P.T @ H0 @ P, H1) and np.allclose(P.T @ S0 @ P, S1)

# Leading relative energy error theta^4/720, on the longest wave of the ring
th1 = 2 * pi / n_el
exact1 = th1**2 / (2 * h**2)
err_c0, err_c1 = E0[1] / exact1 - 1, E1[1] / exact1 - 1
assert abs(err_c0 * 720 / th1**4 - 1) < 0.01  # next order is about theta^2
assert abs(err_c1 * 720 / th1**4 - 1) < 0.01


# Response to a point source at end node 0 gives cos(theta) at any energy
def response_cos(lam):
    source = np.zeros(2 * n_el)
    source[0] = 1
    u = np.linalg.solve(H0 - lam / (2 * h**2) * S0, source)[::2]
    return (u[6] + u[4]) / (2 * u[5])


for lam in (5.0, 11.0, 30.0):
    assert np.isclose(response_cos(lam), cos_from_lam(lam), atol=1e-8)
scan = np.linspace(10.05, 11.95, 381)
measured = np.array([response_cos(x) for x in scan])
assert np.all(measured < -1)
lam_star = 60 * (2 * np.sqrt(5) - 1) / 19
assert abs(scan[np.argmin(measured)] - lam_star) < 0.006  # scan step 0.005
mu = np.arccosh(-cos_from_lam(lam_star))

# Levels inside the gap, and the pair at k*h = pi for equal unknowns
low, high = edge_lam / (2 * h**2)
waves = 2 * pi * np.arange(-n_el, n_el) / n_el
exact_levels = waves**2 / (2 * h**2)


def count(levels):
    return int(np.sum((levels > low + 1e-6) & (levels < high - 1e-6)))


n_exact, n_c0, n_fine = count(exact_levels), count(E0), count(E2)
assert n_exact > 0 and n_c0 == 0 and n_fine > 0
pair0, pair2 = E0[n_el - 1:n_el + 1], E2[n_el - 1:n_el + 1]
assert np.allclose(pair0, [low, high]) and np.allclose(pair2, low)

print(f"element length h = {h} bohr, elements = {n_el}, ring = {n_el*h} bohr")
print(f"unknowns: C0 {len(E0)}, spline h {len(E1)}, spline h/2 {len(E2)}")
print(f"C0 edges in lam: {two[0,0]:.4f} {edge_lam[0]:.4f} {edge_lam[1]:.4f} {two[0,1]:.4f}")
print(f"spline top in lam = {one[-1,0]:.4f}; exact pi^2 = {pi**2:.4f}")
print(f"acoustic top = {low:.4f} hartree")
print(f"optical bottom = {high:.4f} hartree")
print(f"exact energy at k*h = pi: {pi**2/(2*h**2):.4f} hartree")
print(f"gap width = {high-low:.4f} hartree = {(high-low)*HARTREE_EV:.2f} eV")
print(f"edge errors: lower {100*(edge_lam[0]/pi**2-1):.2f} %, "
      f"upper {100*(edge_lam[1]/pi**2-1):.2f} %")
print(f"edge curvatures d(lam)/d(delta^2): {curv[0]:.2f}, {curv[1]:.2f}")
print(f"strongest decay at lam = {lam_star:.4f}, E = {lam_star/(2*h**2):.4f} hartree")
print(f"decay per element mu = {mu:.4f}, decay length h/mu = {h/mu:.3f} bohr")
print(f"levels inside gap: exact {n_exact}, C0 {n_c0}, spline h/2 {n_fine}")
print(f"pair at k*h = pi, C0: {pair0[0]:.4f} {pair0[1]:.4f} hartree")
print(f"pair at k*h = pi, spline h/2: {pair2[0]:.4f} {pair2[1]:.4f} hartree")
print(f"longest wave: theta = {th1:.5f}, theta^4/720 = {th1**4/720:.4e}")
print(f"its relative error: C0 {err_c0:.4e}, spline h {err_c1:.4e}")
print("Same mesh, energies in hartree")
print("theta/pi   exact     acoustic  spline h  optical   exact folded")
for f in (0.0, 0.25, 0.5, 0.75, 1.0):
    th = f * pi
    row = np.array([th**2, lam_c0(th, -1), lam_c1(th), lam_c0(th, 1),
                    (2 * pi - th) ** 2]) / (2 * h**2)
    print(f"{f:5.2f}  " + " ".join(f"{abs(x):9.4f}" for x in row))
print("Equal unknowns, energies in hartree (C0 at k*h = pi: lower edge)")
print("k*h/pi     exact     C0        spline h/2")
for f in (0.5, 1.0, 1.25, 1.5, 1.75, 2.0):
    th = f * pi
    c0 = lam_c0(th, -1 if f <= 1 else 1)
    row = np.array([th**2, c0, 4 * lam_c1(th / 2)]) / (2 * h**2)
    print(f"{f:5.2f}  " + " ".join(f"{x:9.4f}" for x in row))
print("all good")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 92, in <module>
    assert np.allclose(E2, law2, atol=1e-9)
AssertionError
```

Cause: The fault was in the program, not in the physics. For the splines of spacing h/2, the array `fine_phases` already held the phase per half-length element, but the comparison halved it again before inserting it into the dispersion law, so the predicted spectrum was wrong. The law is now evaluated at `fine_phases` itself. No tested quantity or tolerance changes and no case gets worse.

Repair:

```diff
@@ -86,6 +86,7 @@
 law0 = np.sort(np.r_[lam_c0(phases, -1), lam_c0(phases, 1)]) / (2 * h**2)
 law1 = np.sort(lam_c1(phases)) / (2 * h**2)
-fine_phases = pi * np.arange(2 * n_el) / n_el
-law2 = np.sort(4 * lam_c1(fine_phases / 2)) / (2 * h**2)
+# phase per element of length h/2, for 2*n_el elements on the ring
+fine_phases = 2 * pi * np.arange(2 * n_el) / (2 * n_el)
+law2 = np.sort(lam_c1(fine_phases)) / (2 * (h / 2) ** 2)
 assert np.allclose(E0, law0, atol=1e-9)
 assert np.allclose(E1, law1, atol=1e-9)
@@ -172,5 +173,6 @@
 print(f"element length h = {h} bohr, elements = {n_el}, ring = {n_el*h} bohr")
 print(f"unknowns: C0 {len(E0)}, spline h {len(E1)}, spline h/2 {len(E2)}")
-print(f"C0 edges in lam: {two[0,0]:.4f} {edge_lam[0]:.4f} {edge_lam[1]:.4f} {two[0,1]:.4f}")
+print(f"C0 edges in lam: {abs(two[0,0]):.4f} {edge_lam[0]:.4f} "
+      f"{edge_lam[1]:.4f} {two[0,1]:.4f}")
 print(f"spline top in lam = {one[-1,0]:.4f}; exact pi^2 = {pi**2:.4f}")
 print(f"acoustic top = {low:.4f} hartree")
```

Output now:

```
element length h = 0.5 bohr, elements = 40, ring = 20.0 bohr
unknowns: C0 80, spline h 40, spline h/2 80
C0 edges in lam: 0.0000 10.0000 12.0000 60.0000
spline top in lam = 10.0000; exact pi^2 = 9.8696
acoustic top = 20.0000 hartree
optical bottom = 24.0000 hartree
exact energy at k*h = pi: 19.7392 hartree
gap width = 4.0000 hartree = 108.85 eV
edge errors: lower 1.32 %, upper 21.59 %
edge curvatures d(lam)/d(delta^2): -31.24, 35.99
strongest decay at lam = 10.9646, E = 21.9293 hartree
decay per element mu = 0.1221, decay length h/mu = 4.096 bohr
levels inside gap: exact 4, C0 0, spline h/2 2
pair at k*h = pi, C0: 20.0000 24.0000 hartree
pair at k*h = pi, spline h/2: 20.0000 20.0000 hartree
longest wave: theta = 0.15708, theta^4/720 = 8.4557e-07
its relative error: C0 8.4447e-07, spline h 8.5004e-07
Same mesh, energies in hartree
theta/pi   exact     acoustic  spline h  optical   exact folded
 0.00     0.0000    0.0000    0.0000  120.0000   78.9568
 0.25     1.2337    1.2343    1.2344   99.3493   60.4513
 0.50     4.9348    4.9719    5.0000   64.3614   44.4132
 0.75    11.1033   11.4731   12.0811   38.5316   30.8425
 1.00    19.7392   20.0000   20.0000   24.0000   19.7392
Equal unknowns, energies in hartree (C0 at k*h = pi: lower edge)
k*h/pi     exact     C0        spline h/2
 0.50     4.9348    4.9719    4.9378
 1.00    19.7392   20.0000   20.0000
 1.25    30.8425   38.5316   32.0276
 1.50    44.4132   64.3614   48.3246
 1.75    60.4513   99.3493   68.3965
 2.00    78.9568  120.0000   80.0000
all good
```
